# Depletion and Peak Field of One-Sided Spherical and Cylindrical Junctions: verification in Python

```python
"""
Result under test: a one-sided spherical junction of radius rj obeys
    V = (q N / (6 eps rj)) (rd - rj)^2 (2 rd + rj),
and at equal rj, N, eps and V its peak field exceeds that of a cylindrical
junction, which exceeds that of a plane one.
Symbols: N donor density outside rj; rd outer depletion radius; V total
potential drop; geometry index n = 0 plane, 1 cylinder, 2 sphere.
Scaled quantities: x = r/rj, v = eps V/(q N rj^2), f = eps F/(q N rj).
Dimensional work uses micrometres and volts; 1 V/um = 0.01 MV/cm.
Material parameters of 4H-SiC are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import (solve_ivp, quad, dblquad, trapezoid,
                             cumulative_trapezoid)
from scipy.linalg import solve_banded
from scipy.optimize import brentq

NAMES = ("plane", "cylinder", "sphere")


# ---------- derived formulas in scaled form ----------
def peak_from_edge(n, edge):
    return (edge**(n + 1) - 1) / (n + 1)


def drop_from_edge(n, edge):
    if n == 0:
        return (edge - 1)**2 / 2
    if n == 1:
        return (edge**2 * np.log(edge) - (edge**2 - 1) / 2) / 2
    return (edge - 1)**2 * (2 * edge + 1) / 6


def edge_from_drop(n, v):
    if n == 0:
        return 1 + np.sqrt(2 * v)
    if n == 1:
        return brentq(lambda x: drop_from_edge(1, x) - v,
                      1.0, 1 + 1.01 * np.sqrt(2 * v), xtol=1e-13)
    c = 12 * v - 1
    if c <= 1:
        return 0.5 + np.cos(np.arccos(c) / 3)
    return 0.5 + np.cosh(np.arccosh(c) / 3)


def scaled_peak(n, v):
    return peak_from_edge(n, edge_from_drop(n, v))


# ---------- direct integration of Poisson's equation ----------
def poisson_inward(n, edge):
    """Start with zero field at the edge; return peak field and drop."""
    sol = solve_ivp(lambda x, y: [-1 - n * y[0] / x, -y[0]],
                    (edge, 1.0), [0.0, 0.0], method="DOP853",
                    rtol=1e-11, atol=1e-13)
    assert sol.success
    return sol.y[0, -1], sol.y[1, -1]


for n in range(3):
    for edge in (1.05, 1.7, 4.0, 12.0):
        f_num, v_num = poisson_inward(n, edge)
        assert abs(f_num / peak_from_edge(n, edge) - 1) < 1e-8
        assert abs(v_num / drop_from_edge(n, edge) - 1) < 1e-8

# Closed root of the cubic, on both branches, against direct integration.
for v in (0.003, 0.1, 0.16, 0.18, 2.0, 80.0):
    assert abs(poisson_inward(2, edge_from_drop(2, v))[1] / v - 1) < 1e-8

# Equal peak field: x (e_cyl - e_sph) equals the integral of e_sph.
f_same = 3.0
sphere_end = (1 + 3 * f_same)**(1 / 3)
sol = solve_ivp(lambda x, y: [-1 - y[0] / x, -1 - 2 * y[1] / x, y[1]],
                (1.0, sphere_end), [f_same, f_same, 0.0],
                t_eval=np.linspace(1, sphere_end, 30),
                method="DOP853", rtol=1e-11, atol=1e-13)
assert np.max(np.abs(sol.t * (sol.y[0] - sol.y[1]) - sol.y[2])) < 1e-8
assert abs(sol.y[1, -1]) < 1e-8
assert np.all(sol.y[0, 1:] > sol.y[1, 1:])


# Slope of voltage against peak field, and the double integral for v.
def drop_at_peak(n, f):
    return poisson_inward(n, (1 + (n + 1) * f)**(1 / (n + 1)))[1]


for n in range(3):
    end = (1 + (n + 1) * f_same)**(1 / (n + 1))
    slope = (drop_at_peak(n, f_same + 1e-3)
             - drop_at_peak(n, f_same - 1e-3)) / 2e-3
    assert abs(slope - quad(lambda x: x**(-n), 1, end)[0]) < 1e-5
    double = dblquad(lambda x, t: (t / x)**n, 1, 2.5, 1, lambda t: t)[0]
    assert abs(double / poisson_inward(n, 2.5)[1] - 1) < 1e-7
assert drop_at_peak(2, f_same) < drop_at_peak(1, f_same)
assert drop_at_peak(1, f_same) < drop_at_peak(0, f_same)

# Ordering of fields and widths at equal voltage over a wide range.
for v in np.logspace(-4, 5, 91):
    edges = [edge_from_drop(n, v) for n in range(3)]
    peaks = [peak_from_edge(n, edges[n]) for n in range(3)]
    assert peaks[2] > peaks[1] > peaks[0]
    assert edges[2] < edges[1] < edges[0]

# Weak- and strong-curvature limits.
v_weak = 1e-6
u_weak = np.sqrt(2 * v_weak)
weak = [(scaled_peak(n, v_weak) / u_weak - 1) / u_weak for n in (1, 2)]
assert abs(weak[0] - 1 / 3) < 2e-3 and abs(weak[1] - 2 / 3) < 2e-3
v_strong = 1e9
ratio_strong = scaled_peak(2, v_strong) / scaled_peak(1, v_strong)
log_law = np.log(edge_from_drop(1, v_strong)) - 0.5
assert abs(ratio_strong / log_law - 1) < 3e-3

# ---------- worked example ----------
donors_cm3 = 1e16
rj = 1.0
V = 100.0
eps_r = 9.7


def charge_constant(relative_permittivity):
    """q N / eps in V/um^2."""
    return (const.e * donors_cm3 * 1e6
            / (const.epsilon_0 * relative_permittivity) * 1e-12)


k = charge_constant(eps_r)


def peak_field(n, volts, kk=k):
    return kk * rj * scaled_peak(n, volts / (kk * rj**2))


def depletion_field(n, r, rd, kk=k):
    return kk * (rd**(n + 1) - r**(n + 1)) / ((n + 1) * r**n)


v_example = V / (k * rj**2)
rd = [rj * edge_from_drop(n, v_example) for n in range(3)]
F = [peak_field(n, V) for n in range(3)]
edge_match = np.sqrt(1 + 2 * F[2] / (k * rj))
V_match = k * rj**2 * drop_from_edge(1, edge_match)


# ---------- Poisson's equation with thermal electrons ----------
def thermal_peak(n, volts, temperature):
    """Finite-volume Newton solution, no sharp depletion edge assumed."""
    vt = const.k * temperature / const.e
    outer = rj * edge_from_drop(n, volts / (k * rj**2))
    r = np.linspace(rj, outer + 1.0, 4001)
    h = r[1] - r[0]
    field = np.where(r < outer, depletion_field(n, r, outer), 0.0)
    psi = cumulative_trapezoid(field[::-1], dx=h, initial=0)[::-1].copy()
    psi[0], psi[-1] = volts, 0.0
    mid = (r[1:] + r[:-1]) / 2
    area = mid**n
    volume = np.diff(mid**(n + 1)) / (n + 1)
    converged = False
    for _ in range(80):
        electrons = np.exp(-psi[1:-1] / vt)
        flux = area * np.diff(psi) / h
        residual = np.diff(flux) - k * volume * (1 - electrons)
        band = np.zeros((3, len(r) - 2))
        band[0, 1:] = area[1:-1] / h
        band[2, :-1] = area[1:-1] / h
        band[1] = (-(area[1:] + area[:-1]) / h
                   - k * volume * electrons / vt)
        step = solve_banded((1, 1), band, -residual)
        psi[1:-1] += step
        if np.max(np.abs(step)) < 1e-7:
            converged = True
            break
    assert converged
    half_cell = k * (mid[0]**(n + 1) - rj**(n + 1)) / (n + 1)
    return (area[0] * (psi[0] - psi[1]) / h + half_cell) / rj**n


vt300 = const.k * 300 / const.e
F_thermal = [thermal_peak(n, V, 300) for n in range(3)]
for n in range(3):
    assert abs(F_thermal[n] / F[n] - 1) < 1e-3
    assert abs(F_thermal[n] / peak_field(n, V - vt300) - 1) < 2e-5
assert F_thermal[2] > F_thermal[1] > F_thermal[0]
F_450 = thermal_peak(2, V, 450)

# ---------- avalanche, rough coefficients a exp(-b/F) ----------
a_n, b_n = 1.8e4, 3300.0   # electrons: 1/um, V/um
a_p, b_p = 3.4e4, 2500.0   # holes: 1/um, V/um


def ionization(field):
    field = np.maximum(field, 1.0)
    return a_n * np.exp(-b_n / field), a_p * np.exp(-b_p / field)


def inverse_multiplication(n, volts):
    """1/M for holes entering at the outer depletion edge."""
    outer = rj * edge_from_drop(n, volts / (k * rj**2))
    distance = (outer - rj) * np.linspace(1, 0, 4001)**2
    path = (outer - rj) - distance
    al_n, al_p = ionization(depletion_field(n, rj + distance, outer))
    phase = cumulative_trapezoid(al_p - al_n, path, initial=0)
    return np.exp(-phase[-1]) - trapezoid(al_n * np.exp(-phase), path)


BV = [brentq(lambda U: inverse_multiplication(n, U), 50, 5000)
      for n in range(3)]
assert BV[2] < BV[1] < BV[0]
assert V < BV[2]

# The integral for 1/M against the carrier-current rate equation.
V_test = 0.9 * BV[2]
outer_test = rj * edge_from_drop(2, V_test / (k * rj**2))


def hole_share_rate(r, share):
    al_n, al_p = ionization(depletion_field(2, r, outer_test))
    return -((al_p - al_n) * share + al_n)


current = solve_ivp(hole_share_rate, (rj, outer_test), [1.0],
                    rtol=1e-9, atol=1e-11, max_step=0.01)
assert abs(current.y[0, -1] - inverse_multiplication(2, V_test)) < 1e-4


# ---------- other neglected effects ----------
def two_sided_peak(acceptors_cm3):
    """Spherical peak field when the p side also depletes."""
    k_a = k * acceptors_cm3 / donors_cm3

    def total(field):
        inner = (rj**3 - 3 * field * rj**2 / k_a)**(1 / 3)
        v_in = quad(lambda r: k_a * (r**3 - inner**3) / (3 * r**2),
                    inner, rj)[0]
        edge = (1 + 3 * field / (k * rj))**(1 / 3)
        return v_in + k * rj**2 * drop_from_edge(2, edge)

    return brentq(lambda field: total(field) - V, 1.0, F[2])


F_19, F_18 = two_sided_peak(1e19), two_sided_peak(1e18)
eps_high = 10.3
F_eps = peak_field(2, V, charge_constant(eps_high))
built_in = 3.0
F_bi = peak_field(2, V + built_in)
gap_eV, mass_ratio = 3.26, 0.2
tunnel_exponent = (4 * np.sqrt(2 * mass_ratio * const.m_e)
                   * (gap_eV * const.e)**1.5
                   / (3 * const.hbar * const.e * F[2] * 1e6))
interface_cm2 = 1e12
donor_sheet = donors_cm3 * (rd[2] - rj) * 1e-4


def percent(value):
    return 100 * (value / F[2] - 1)


# ---------- printed numbers ----------
print(f"donor density N = {donors_cm3:.1e} cm^-3")
print(f"junction radius rj = {rj:.2f} um")
print(f"total potential drop V = {V:.1f} V")
print(f"relative permittivity (rough) = {eps_r:.1f}")
print(f"qN/eps = {k:.3f} V/um^2")
print(f"scaled voltage v = {v_example:.4f}")
for n in range(3):
    print(f"{NAMES[n]}: depletion width W = {rd[n] - rj:.3f} um")
for n in range(3):
    print(f"{NAMES[n]}: peak field = {F[n] / 100:.4f} MV/cm")
print(f"peak ratio sphere/cylinder = {F[2] / F[1]:.3f}")
print(f"peak ratio sphere/plane = {F[2] / F[0]:.3f}")
print(f"cylinder voltage at sphere's peak field = {V_match:.1f} V")
for v in (0.01, 1.0, 100.0):
    ratio = scaled_peak(2, v) / scaled_peak(1, v)
    print(f"sphere/cylinder peak ratio at v={v:g}: {ratio:.3f}")
print(f"weak-curvature coefficient, cylinder = {weak[0]:.4f}")
print(f"weak-curvature coefficient, sphere = {weak[1]:.4f}")
print(f"strong limit v=1e9: ratio = {ratio_strong:.3f}")
print(f"strong limit v=1e9: log law = {log_law:.3f}")
print(f"electron ionization a = {a_n * 1e4:.1e} cm^-1 (rough)")
print(f"electron ionization b = {b_n / 100:.1f} MV/cm (rough)")
print(f"hole ionization a = {a_p * 1e4:.1e} cm^-1 (rough)")
print(f"hole ionization b = {b_p / 100:.1f} MV/cm (rough)")
M_excess = 1 / inverse_multiplication(2, V) - 1
print(f"sphere at V: multiplication M - 1 = {M_excess:.2e}")
for n in range(3):
    print(f"{NAMES[n]}: model breakdown voltage = {BV[n]:.0f} V")
for n in range(3):
    print(f"{NAMES[n]}: peak field at breakdown = "
          f"{peak_field(n, BV[n]) / 100:.2f} MV/cm")
print("changes of the sphere's peak field at V:")
print(f"  acceptors 1e19 cm^-3: {percent(F_19):.2f} %")
print(f"  acceptors 1e18 cm^-3: {percent(F_18):.2f} %")
print(f"  thermal electrons, 300 K: {percent(F_thermal[2]):.4f} %")
print(f"  thermal electrons, 450 K: {percent(F_450):.4f} %")
print(f"  permittivity {eps_high:.1f}: {percent(F_eps):.2f} %")
print(f"  extra built-in {built_in:.1f} V: {percent(F_bi):.2f} %")
print(f"band gap (rough) = {gap_eV:.2f} eV")
print(f"tunnelling mass (rough) = {mass_ratio:.2f} electron masses")
print(f"interband tunnelling exponent = {tunnel_exponent:.0f}")
print(f"interface charge (rough) = {interface_cm2:.1e} cm^-2")
print(f"sphere: donor sheet N*W = {donor_sheet:.2e} cm^-2")
print(f"interface charge / N*W = {interface_cm2 / donor_sheet:.2f}")
print("PASS")
```

Running it gives:

```
donor density N = 1.0e+16 cm^-3
junction radius rj = 1.00 um
total potential drop V = 100.0 V
relative permittivity (rough) = 9.7
qN/eps = 18.655 V/um^2
scaled voltage v = 5.3606
plane: depletion width W = 3.274 um
cylinder: depletion width W = 2.611 um
sphere: depletion width W = 2.110 um
plane: peak field = 0.6108 MV/cm
cylinder: peak field = 1.1228 MV/cm
sphere: peak field = 1.8092 MV/cm
peak ratio sphere/cylinder = 1.611
peak ratio sphere/plane = 2.962
cylinder voltage at sphere's peak field = 196.4 V
sphere/cylinder peak ratio at v=0.01: 1.045
sphere/cylinder peak ratio at v=1: 1.340
sphere/cylinder peak ratio at v=100: 2.342
weak-curvature coefficient, cylinder = 0.3333
weak-curvature coefficient, sphere = 0.6666
strong limit v=1e9: ratio = 9.113
strong limit v=1e9: log law = 9.104
electron ionization a = 1.8e+08 cm^-1 (rough)
electron ionization b = 33.0 MV/cm (rough)
hole ionization a = 3.4e+08 cm^-1 (rough)
hole ionization b = 25.0 MV/cm (rough)
sphere at V: multiplication M - 1 = 1.12e-03
plane: model breakdown voltage = 1951 V
cylinder: model breakdown voltage = 483 V
sphere: model breakdown voltage = 245 V
plane: peak field at breakdown = 2.70 MV/cm
cylinder: peak field at breakdown = 3.51 MV/cm
sphere: peak field at breakdown = 3.82 MV/cm
changes of the sphere's peak field at V:
  acceptors 1e19 cm^-3: -0.71 %
  acceptors 1e18 cm^-3: -7.09 %
  thermal electrons, 300 K: -0.0207 %
  thermal electrons, 450 K: -0.0309 %
  permittivity 10.3: -1.10 %
  extra built-in 3.0 V: 2.44 %
band gap (rough) = 3.26 eV
tunnelling mass (rough) = 0.20 electron masses
interband tunnelling exponent = 99
interface charge (rough) = 1.0e+12 cm^-2
sphere: donor sheet N*W = 2.11e+12 cm^-2
interface charge / N*W = 0.47
PASS
```
